# Balancing quartic spherical aberration with defocus over a circular pupil

## The problem

A lithographic projection lens has a circular exit pupil. Let $\rho$ be the distance from the pupil centre divided by the pupil radius, so that $0\le\rho\le1$. The lens has spherical aberration: light passing at radius $\rho$ has travelled an extra optical path $A\rho^4$, where $A\neq0$ is a fixed length. Refocusing adds a path $B\rho^2$, and $B$ can be chosen freely. The total path error is

$$W(\rho)=A\rho^4+B\rho^2 .$$

The pupil is filled uniformly, with no central obstruction.

(a) Which $B$ makes the variance of $W$ over the pupil, with piston removed, as small as possible? Piston means a path error that is the same at all points of the pupil.

(b) By what factor does this variance fall, compared with $B=0$?

(c) For $\lambda=193$ nm, numerical aperture $\mathrm{NA}=0.60$ and $A=20$ nm, how far must the image plane be moved, and what is gained?

## A tempting solution

The size of an error is usually measured by its root mean square, so let us minimize the mean square of $W$ over the pupil. A ring of radius $\rho$ and width $d\rho$ has area $2\pi\rho\,d\rho$, and the whole disc has area $\pi$. The average of a function of $\rho$ is therefore

$$\langle f\rangle=\frac1\pi\int_0^1 f(\rho)\,2\pi\rho\,d\rho=2\int_0^1 f(\rho)\,\rho\,d\rho .$$

For even powers this gives

$$\langle\rho^{2m}\rangle=2\int_0^1\rho^{2m+1}d\rho=\frac{1}{m+1}.$$

Squaring $W$ and averaging term by term,

$$\langle W^2\rangle=A^2\langle\rho^8\rangle+2AB\langle\rho^6\rangle+B^2\langle\rho^4\rangle=\frac{A^2}{5}+\frac{AB}{2}+\frac{B^2}{3}.$$

The derivative with respect to $B$ vanishes when $A/2+2B/3=0$, that is, at $B=-\tfrac34A$. There

$$\langle W^2\rangle=A^2\left(\frac15-\frac38+\frac{3}{16}\right)=A^2\left(\frac15-\frac{3}{16}\right)=\frac{A^2}{80}.$$

At $B=0$ the mean square was $A^2/5$. It has fallen by a factor $80/5=16$, and the recommended defocus is $B=-\tfrac34A$.

## Where it goes wrong

The averages and the algebra are correct. The fault is in the first sentence: the quantity minimized is not the one asked for. The mean square contains the piston,

$$\langle W^2\rangle=\underbrace{\langle W^2\rangle-\langle W\rangle^2}_{\text{variance}}+\langle W\rangle^2 ,$$

and the solution has accepted a larger variance in order to keep $\langle W\rangle^2$ small.

That effort is wasted, because piston does not affect the image. Adding a constant path $c$ to every wave multiplies the whole field by the phase factor $e^{2\pi i c/\lambda}$, whose modulus is one, and the intensity is unchanged.

To see what the tempting setting really achieves, subtract its piston. At $B=-\tfrac34A$ the mean is

$$\langle W\rangle=\frac A3-\frac34\cdot\frac A2=-\frac{A}{24},$$

so the variance is

$$\frac{A^2}{80}-\frac{A^2}{576}=\frac{(36-5)A^2}{2880}=\frac{31A^2}{2880}.$$

At $B=0$ the variance is $A^2(\tfrac15-\tfrac19)=\tfrac{4}{45}A^2$. The real improvement at this focus is

$$\frac{4/45}{31/2880}=\frac{256}{31}\approx8.3 .$$

The factor 16 found above belongs to the mean square. As the next section shows, the correct factor for the variance has the same value, but it is reached at a different focus. Agreement on the factor would therefore not reveal the mistake.

## The right solution

**Removing the piston.** Subtract a constant $c$ and choose it to leave the smallest mean square:

$$\langle(W-c)^2\rangle=\langle W^2\rangle-2c\langle W\rangle+c^2=\langle W^2\rangle-\langle W\rangle^2+(c-\langle W\rangle)^2 .$$

The best constant is $c=\langle W\rangle$, and what remains is the variance $V=\langle W^2\rangle-\langle W\rangle^2$.

**A simpler variable.** Put $u=\rho^2$. Then $du=2\rho\,d\rho$, and the area average becomes $\langle f\rangle=\int_0^1 f\,du$. Equal steps in $u$ are rings of equal area, so $u$ is uniformly distributed between 0 and 1. The path error is $W=Au^2+Bu$, and its variance is

$$V=A^2\,\mathrm{Var}(u^2)+2AB\,\mathrm{Cov}(u^2,u)+B^2\,\mathrm{Var}(u).$$

With $\langle u^m\rangle=1/(m+1)$, the three coefficients are

$$\mathrm{Var}(u^2)=\langle u^4\rangle-\langle u^2\rangle^2=\frac15-\frac19=\frac{4}{45},$$

$$\mathrm{Cov}(u^2,u)=\langle u^3\rangle-\langle u^2\rangle\langle u\rangle=\frac14-\frac16=\frac1{12},$$

$$\mathrm{Var}(u)=\langle u^2\rangle-\langle u\rangle^2=\frac13-\frac14=\frac1{12}.$$

**Completing the square.** Since the last two coefficients are equal,

$$V=\frac{4A^2}{45}+\frac{2AB+B^2}{12}=\frac{4A^2}{45}-\frac{A^2}{12}+\frac{(A+B)^2}{12}.$$

The first two terms combine to $(16-15)A^2/180$, and so

$$\boxed{V(B)=\frac{A^2}{180}+\frac{(A+B)^2}{12}}$$

The second term cannot be negative, and it vanishes at one value of $B$. This answers (a): $B=-A$. For (b),

$$\frac{V(0)}{V(-A)}=\frac{4A^2/45}{A^2/180}=\frac{4\cdot180}{45}=16 .$$

The variance is divided by exactly 16, and the rms error, its square root, by 4. Neither factor depends on the size or sign of $A$.

The same result follows without any calculus of pupils, from a least-squares fit. On a square grid of $800\times800$ points, keeping those inside the disc, the best fit of a constant and a multiple of $\rho^2$ to $\rho^4$ gives $B/A=-1.0000$ and a factor of 16.000.

## What the defocus does

At the best focus

$$u^2-u=\left(u-\tfrac12\right)^2-\tfrac14 ,$$

a parabola centred on the middle of the range of $u$. The original $u^2$ rises steadily from centre to edge. Defocus removes that steady rise, which carries 15/16 of the variance, and leaves the symmetric curvature, which carries 1/16.

Rays give another view of the same setting. The sideways miss of a ray at the image is proportional to the slope of the path error,

$$\frac{dW}{d\rho}=4A\rho^3+2B\rho .$$

At $B=0$ the slope near the centre vanishes faster than $\rho$: this is the paraxial focus. At $B=-2A$ the slope is zero at $\rho=1$: this is the focus of the edge rays. The least variance lies midway between them. At both ends $(A+B)^2=A^2$, so with quadratic defocus, going all the way to the edge-ray focus loses the whole gain.

The factor 16 is tied to the paraxial starting point. If the system starts at defocus $B_0$, division by $A^2/180$ gives

$$\frac{V(B_0)}{V(-A)}=1+15\left(1+\frac{B_0}{A}\right)^2 ,$$

which is 16 for $B_0=0$ and 1 if the lens is already at its best focus.

This matters when an aberration is quoted as a Zernike coefficient. The mean of $u^2-u$ is $\tfrac13-\tfrac12=-\tfrac16$, so the balanced, piston-free error is

$$A\left(\rho^4-\rho^2+\tfrac16\right)=\frac A6\left(6\rho^4-6\rho^2+1\right).$$

The bracket on the right is the Zernike polynomial for primary spherical aberration. Its coefficient already describes the balanced wavefront, and no further factor of 16 can be gained from it by refocusing.

## From defocus to a movement of the image plane

Let the wave leaving pupil radius $\rho$ reach the image at angle $\theta$ to the axis, with $\sin\theta=\mathrm{NA}\,\rho$ in air. If the image plane moves a distance $z$ away from the lens, this plane wave gains a path $z\cos\theta$, while the axial wave gains $z$. Relative to the axial wave the change is

$$-z(1-\cos\theta)=-z\left(1-\sqrt{1-\mathrm{NA}^2\rho^2}\right)\approx-\frac{z\,\mathrm{NA}^2}{2}\rho^2 ,$$

where the last form keeps the first term of the square root, valid at low NA. Thus $B=-z\,\mathrm{NA}^2/2$, and $B=-A$ requires

$$z=\frac{2A}{\mathrm{NA}^2}.$$

For positive $A$ the plane moves away from the lens. This agrees with the ray picture: a delayed edge makes the converging wavefront flatter, so the outer rays meet farther away.

## The numbers for part (c)

The required movement is

$$z=\frac{2\times20\ \text{nm}}{0.60^2}=111.1\ \text{nm}.$$

The variance goes from $4(20)^2/45=35.56\ \text{nm}^2$ to $20^2/180=2.22\ \text{nm}^2$. The rms error goes from 5.96 nm to 1.49 nm, or from 30.9 to 7.7 thousandths of a wavelength.

The variance doubles when $(A+B)^2/12=A^2/180$, that is, when $|A+B|=|A|/\sqrt{15}$. In focus this is an error of $111.1/\sqrt{15}=28.7$ nm to either side. The tempting solution would stop at $\tfrac34\times111.1=83.3$ nm, which is 27.8 nm short. Its variance, $31(20)^2/2880=4.31\ \text{nm}^2$, is nearly twice the minimum. These figures use quadratic defocus. With the full $\cos\theta$ at this aperture, the focus error that doubles the least variance is 23.0 nm, and the variance at 83.3 nm is about 1.6 times the minimum.

**Effect on the image of a point.** Write $\varphi=2\pi W/\lambda$. The peak intensity relative to a perfect lens is $S=|\langle e^{i\varphi}\rangle|^2$, since the waves from all parts of the pupil add at the axial image point. For small $\varphi$, keep terms to second order:

$$S\approx\left|1+i\langle\varphi\rangle-\tfrac12\langle\varphi^2\rangle\right|^2\approx1-\langle\varphi^2\rangle+\langle\varphi\rangle^2=1-\left(\frac{2\pi}{\lambda}\right)^2V .$$

The piston has cancelled by itself, which is why the variance is the right measure here. The estimated peak loss is $(2\pi\times5.963/193)^2=3.77\%$ before refocusing and 0.236% after. The full average of $e^{i\varphi}$ gives 3.71% and 0.235%. The ratio of these losses is 15.8 rather than 16. The factor is exact for the variance, but for the peak loss it holds to leading order in small phase errors.

## When the factor is not sixteen

**A different pupil shape.** Suppose the pupil is a narrow slit, with $W=Ax^4+Bx^2$ and $x$ uniform from $-1$ to 1. Now $\langle x^{2m}\rangle=1/(2m+1)$, which gives

$$\mathrm{Var}(x^4)=\frac19-\frac1{25}=\frac{16}{225},\qquad \mathrm{Var}(x^2)=\frac15-\frac19=\frac4{45},$$

$$\mathrm{Cov}(x^4,x^2)=\frac17-\frac1{15}=\frac8{105}.$$

Setting the derivative of the variance to zero gives $B=-A\,\mathrm{Cov}/\mathrm{Var}(x^2)=-\tfrac67A$. Substituting this back lowers the variance by $A^2\,\mathrm{Cov}^2/\mathrm{Var}(x^2)=\tfrac{16}{245}A^2$. What remains is

$$A^2\left(\frac{16}{225}-\frac{16}{245}\right)=\frac{64}{11025}A^2 ,$$

and the factor is $(16/225)/(64/11025)=49/4=12.25$. The value 16 thus belongs to the disc, where outer rings have more area.

**Defocus at finite aperture.** The next term of the square root shows that real defocus is not purely quadratic:

$$-z(1-\cos\theta)=-z\left(\frac{\mathrm{NA}^2\rho^2}{2}+\frac{\mathrm{NA}^4\rho^4}{8}+\dots\right).$$

With $z\approx2A/\mathrm{NA}^2$ the quartic part is $-A\,\mathrm{NA}^2\rho^4/4$. Refocusing therefore cancels a little of the spherical aberration itself, leaving the coefficient $A(1-\mathrm{NA}^2/4)$. Small readjustments of $z$ change the minimum only at order $\mathrm{NA}^4$, so to leading order

$$\text{factor}\approx\frac{16}{(1-\mathrm{NA}^2/4)^2}\approx16\left(1+\frac{\mathrm{NA}^2}{2}\right).$$

At $\mathrm{NA}=0.60$ this is 18.9. Minimizing the variance with the full $1-\cos\theta$ gives 20.3, the rest coming from higher orders, and moves the best focus from 111.1 to 100.9 nm. The 10 nm shift is well inside the focus tolerance, which is 23.0 nm when it too is found with the full cosine.

**Unequal amplitudes.** The power carried through a plane by a plane wave is proportional to its squared amplitude times $\cos\theta$. A lossless lens conserves this power, so the image-side amplitude varies as $(\cos\theta_{\text{object}}/\cos\theta)^{1/2}$. For a lens of fourfold reduction, $\sin\theta_{\text{object}}=\sin\theta/4$, and the amplitude at the pupil edge is 1.11 times that at the centre. With this weight and quadratic defocus, the factor becomes 16.2 and the best focus 111.9 nm, a minor change.

**A pattern of lines.** A point image uses the whole pupil, but a regular pattern may not. Take equal lines and spaces of pitch $p=400$ nm, lit by a single wave along the axis. The diffracted waves cross the pupil at $\rho=0$ and at

$$\rho_1=\frac{\lambda}{p\,\mathrm{NA}}=\frac{193}{400\times0.60}=0.804 ,$$

on both sides; higher orders miss the pupil. With amplitudes $a_0$ and $a_1$, and with $\Delta$ the phase of the outer waves relative to the central one, the field is $a_0+2a_1e^{i\Delta}\cos(2\pi x/p)$. The intensity difference between $x=0$ and $x=p/2$ is

$$|a_0+2a_1e^{i\Delta}|^2-|a_0-2a_1e^{i\Delta}|^2=8a_0a_1\cos\Delta .$$

It is greatest at $\Delta=0$, where the path errors at the sampled radii agree: $A\rho_1^4-z\,\mathrm{NA}^2\rho_1^2/2=0$. Hence

$$z=\frac{2A\rho_1^2}{\mathrm{NA}^2}=71.9\ \text{nm},$$

which is 39.3 nm short of the area-variance optimum when both are found with quadratic defocus. With the full $\cos\theta$ the two settings are 67.4 and 100.9 nm, a gap of 33.5 nm. In this model, spherical aberration makes the best focus depend on pitch, and no single focus setting is the best one for every pitch. The penalty here is modest: at $z=111.1$ nm the phase is $|\Delta|\approx0.15$, and the intensity difference is about 1% below its maximum.

**The thickness of the resist.** The image is recorded through a layer, not in a plane. In resist of index $n$ the angle obeys $\sin\theta_r=\mathrm{NA}\,\rho/n$. A depth $d$ from mid-layer changes the path by $-nd(1-\cos\theta_r)\approx-d\,\mathrm{NA}^2\rho^2/(2n)$. This is a defocus $B_d=-d\,\mathrm{NA}^2/(2n)$, which adds $B_d^2/12$ to the variance when the mid-layer is at best focus. For thickness $t$, the average of $d^2$ is $t^2/12$, so the mean added variance is

$$\frac{1}{144}\left(\frac{\mathrm{NA}^2t}{2n}\right)^2 .$$

With $t=200$ nm and $n=1.7$ this is $3.1\ \text{nm}^2$; keeping the full $\cos\theta_r$ gives $3.3\ \text{nm}^2$. That is more than the $2.2\ \text{nm}^2$ left by the lens. The depth-averaged variance falls from 38.9 to $5.5\ \text{nm}^2$, a factor of 7.0 instead of 16. The terms linear in $d$ average to zero, so the same amount is added before and after refocusing.

## Comparison with a real exposure tool

The wavelength and aperture are in the regime of an early dry ArF scanner, and the resist values are rough typical ones. The error $A=20$ nm is a round value chosen for illustration, not a measurement of a particular lens. A real lens also has other aberrations, which this model omits. Of the effects sized above, each taken separately, resist thickness changes the variance factor most, from 16 to 7.0, while the line pattern shifts the best focus most, by 39 nm with quadratic defocus and by 33.5 nm with the full $\cos\theta$. The calculation for resist leaves out absorption, reflections from the substrate, and the spherical aberration added by refraction at the flat resist surface. Using the full cosines in both air and resist, which includes the last of these, gives a factor of about 8.0 instead of 7.0. The rule $z=2A/\mathrm{NA}^2$ is thus a sound first setting for a fully used pupil at moderate aperture; for a particular pattern in a particular resist, the focus has to be found from the image of that pattern. Most of the computed values are collected in the numerical output below.

## Table of computed values

```
EXACT RESULT AND PIXEL CHECK
variance reduction factor, symbolic: 16
variance reduction factor, pixel pupil: 16.000
best B/A, pixel pupil: -1.0000
WORKED EXAMPLE
wavelength: 193 nm
numerical aperture NA: 0.60
edge spherical error A: 20.0 nm
best edge defocus B: -20.0 nm
variance before: 35.556 nm^2
variance after: 2.222 nm^2
rms before: 5.963 nm = 30.90 milliwaves
rms after: 1.491 nm = 7.72 milliwaves
image-plane move away from lens: 111.1 nm
focus error that doubles least variance: 28.7 nm
point-image peak loss before, integral: 3.708 %
point-image peak loss before, estimate: 3.768 %
point-image peak loss after, integral: 0.2353 %
point-image peak loss after, estimate: 0.2355 %
ratio of integral peak losses: 15.76
NEGLECTED EFFECTS
exact defocus, least-variance focus: 100.9 nm
exact defocus, focus of highest peak: 100.9 nm
exact defocus, variance factor: 20.25
leading-order estimate of that factor: 18.88
lens reduction: 4
radiometric amplitude at edge (centre = 1): 1.112
radiometric weight, best focus: 111.9 nm
radiometric weight, variance factor: 16.22
line pitch: 400 nm
first-order pupil radius rho_1: 0.804
best focus of lines, formula: 71.9 nm
best focus of lines, image scan: 71.9 nm
focus gap, area optimum minus lines: 39.3 nm
resist thickness: 200 nm
resist index: 1.7
equivalent focus range in air: 117.6 nm
variance added by resist depth: 3.323 nm^2
estimate of added variance: 3.114 nm^2
depth-averaged variance before: 38.879 nm^2
depth-averaged variance after: 5.546 nm^2
depth-averaged variance factor: 7.01
```
